# Arsenic-pressure dependence of interstitial-limited zinc diffusion in GaAs: test program

```python
# Result under test: for zinc in GaAs at fixed substitutional concentration Cs,
#   D_eff = D_i*(C_i/Cs)*(1 + Cs/(p+n)),  C_i = K*Cs*p^2*P^(-1/4),
# so D_eff varies as P^(-1/4), with P the As4 partial pressure.
# C_i, D_i: concentration and diffusivity of Zn interstitials (charge +1);
# p, n: holes and electrons; n_i: intrinsic carrier concentration.
# Native defects are in equilibrium with GaAs and its arsenic vapour.
# Part 1 minimizes a free energy. Part 2 solves reaction-diffusion equations.
# Part 3 evaluates a model example and the size of neglected effects.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, dblquad
from scipy.interpolate import PchipInterpolator
from scipy.optimize import brentq
from scipy.sparse import diags, kron

# ---------- Part 1: equilibrium from a free energy, in units of kT ----------
mp.mp.dps = 50
LN10 = mp.log(10)
ZINC_TOTAL = mp.mpf("0.001")
ZINC_GAS_MU = LN10 + mp.log(mp.mpf("1e-6"))


def free_energy(amounts, ln_pressure, zinc_vapour):
    """Crystal plus As4 reservoir; Ga, As, Zn and charge are conserved."""
    vac, gai, gai2, zni, elec = amounts[:5]
    if zinc_vapour:
        zns = amounts[5]
        zinc_gas = 1 - zns - zni
    else:
        zns = ZINC_TOTAL - zni
        zinc_gas = mp.mpf(0)
    holes = zns - zni - 2 * gai2 + elec
    cells = 1 + vac + zns - gai - gai2
    as4 = (2 - cells) / 4
    energy = mp.mpf(0)
    for number in (vac, zns, cells - vac - zns,
                   gai, gai2, zni, cells - gai - gai2 - zni):
        energy += number * mp.log(number / cells)
    energy += 8 * LN10 * (vac + gai) + LN10 * (gai2 + zns)
    energy += 10 * LN10 * elec
    for number in (holes, elec):
        energy += number * (mp.log(number / cells) - 1)
    return energy + as4 * ln_pressure + zinc_gas * ZINC_GAS_MU


def equilibrium(pressure, zinc_vapour=False):
    """Stationary point of the free energy by Newton steps in log amounts."""
    start = ["1e-8", "1e-8", "1e-7", "1e-8", "1e-7"]
    if zinc_vapour:
        start.append("1e-3")
    logs = [mp.log(mp.mpf(s)) for s in start]
    ln_pressure = mp.log(mp.mpf(pressure))

    def gradient(log_amounts):
        amounts = [mp.exp(v) for v in log_amounts]
        result = []
        for k, amount in enumerate(amounts):
            step = amount * mp.mpf("1e-10")
            up, down = list(amounts), list(amounts)
            up[k] += step
            down[k] -= step
            result.append((free_energy(up, ln_pressure, zinc_vapour)
                           - free_energy(down, ln_pressure, zinc_vapour))
                          / (2 * step))
        return result

    size = len(logs)
    for _ in range(30):
        slope0 = gradient(logs)
        if max(abs(v) for v in slope0) < mp.mpf("1e-15"):
            break
        matrix = mp.matrix(size, size)
        for k in range(size):
            shifted = list(logs)
            shifted[k] += mp.mpf("1e-12")
            slope1 = gradient(shifted)
            for row in range(size):
                matrix[row, k] = (slope1[row] - slope0[row]) / mp.mpf("1e-12")
        change = mp.lu_solve(matrix, -mp.matrix(slope0))
        logs = [logs[k] + change[k] for k in range(size)]
    assert max(abs(v) for v in gradient(logs)) < mp.mpf("1e-15")
    vac, gai, gai2, zni, elec = [float(mp.exp(v)) for v in logs[:5]]
    zns = float(mp.exp(logs[5])) if zinc_vapour else float(ZINC_TOTAL) - zni
    holes = zns - zni - 2 * gai2 + elec
    return dict(vac=vac, gai=gai, gai2=gai2, zni=zni, zns=zns,
                holes=holes, mobility_factor=zni / zns
                * (1 + zns / (holes + elec)))


low, high = equilibrium("0.1"), equilibrium("10")
low_gas, high_gas = equilibrium("0.1", True), equilibrium("10", True)


def exponent(first, second, key):
    return np.log(second[key] / first[key]) / np.log(100.0)


exp_gai = exponent(low, high, "gai")
exp_gai2 = exponent(low, high, "gai2")
exp_vac = exponent(low, high, "vac")
exp_diff = exponent(low, high, "mobility_factor")
exp_zns_gas = exponent(low_gas, high_gas, "zns")
exp_diff_gas = exponent(low_gas, high_gas, "mobility_factor")
assert abs(high["zns"] / low["zns"] - 1) < 1e-4
assert abs(exp_gai + 0.25) < 5e-4 and abs(exp_gai2 + 0.25) < 5e-4
assert abs(exp_vac - 0.25) < 5e-4
# Small shifts are expected from defect charge and finite site occupation.
assert abs(exp_diff + 0.25) < 5e-4
assert abs(exp_zns_gas - 0.125) < 2e-3 and abs(exp_diff_gas) < 2e-3
kick = [s["zni"] / (s["zns"] * s["holes"]**2 * s["gai"]) for s in (low, high)]
diss = [s["zni"] * s["vac"] / (s["zns"] * s["holes"]**2) for s in (low, high)]
assert abs(kick[1] / kick[0] - 1) < 1e-3
assert abs(diss[1] / diss[0] - 1) < 1e-3

# ---------- Part 2: separate interstitial and substitutional fields ----------
TEMP = 1000.0                # K
CS = 1e19                    # cm^-3
NI = 1e17                    # cm^-3
CI_REF = 1e14                # cm^-3, at CS and P_REF
DI = 1e-5                    # cm^2/s
P_REF = 100.0                # Torr
TIME = 3600.0                # s
EXCHANGE_RATE = 1e5          # s^-1
GA_I = 1e15                  # cm^-3, doubly positive Ga interstitials
D_GA_I = 1e-6                # cm^2/s
SINK_STRENGTH = 1e8          # cm^-2
DI_UM = DI * 1e8             # um^2/s
sink_delay = CI_REF / (SINK_STRENGTH * D_GA_I * GA_I)


def hole_density(acceptors, intrinsic):
    return acceptors / 2 + np.sqrt(acceptors**2 / 4 + intrinsic**2)


def simulate(pressure_ratio, intrinsic=NI / CS, length=14.0,
             cells=120, delay=0.0):
    """Return a profile of Cs/CS after TIME; positions are in um."""
    width = length / cells
    positions = (np.arange(cells) + 0.5) * width
    surface_p = hole_density(1.0, intrinsic)
    pressure_factor = pressure_ratio**(-0.25)

    def rates(_, state):
        mobile, fixed = state[:cells], state[cells:]
        holes = hole_density(fixed, intrinsic)
        balance = pressure_factor * fixed * (holes / surface_p)**2
        reaction = (mobile - balance) / (
            1 / EXCHANGE_RATE + delay * np.maximum(fixed, 0))
        reduced = mobile / holes
        flux = np.zeros(cells + 1)
        flux[0] = -DI_UM * (surface_p + holes[0]) / 2 * (
            reduced[0] - pressure_factor / surface_p) / (width / 2)
        flux[1:-1] = -DI_UM * (holes[1:] + holes[:-1]) / 2 * (
            np.diff(reduced) / width)
        return np.concatenate((-np.diff(flux) / width - reaction,
                               CI_REF / CS * reaction))

    band = diags([np.ones(cells - 1), np.ones(cells), np.ones(cells - 1)],
                 [-1, 0, 1])
    answer = solve_ivp(rates, (0, TIME), np.zeros(2 * cells), method="BDF",
                       t_eval=[TIME], rtol=1e-5, atol=1e-7,
                       jac_sparsity=kron(np.ones((2, 2)), band).tocsc())
    assert answer.success
    return PchipInterpolator(positions, answer.y[cells:, -1])


def position_at(profile, level):
    return brentq(lambda x: float(profile(x)) - level,
                  profile.x[0], profile.x[-1])


def matano(profile, level):
    """Diffusivity in um^2/s from a profile, without using its formula."""
    x = position_at(profile, level)
    area = x * level + float(profile.integrate(x, profile.x[-1]))
    return -area / (2 * TIME * float(profile(x, 1)))


def derived_diffusivity(level, pressure_ratio, intrinsic):
    holes = hole_density(level, intrinsic)
    electrons = intrinsic**2 / holes
    return (DI_UM * CI_REF / CS * pressure_ratio**(-0.25)
            * (holes / hole_density(1.0, intrinsic))**2
            * (1 + level / (holes + electrons)))


profile_ref = simulate(1.0)
profile_high = simulate(10.0)
profile_coarse = simulate(1.0, cells=60)
profile_sink = simulate(1.0, delay=sink_delay)
profile_cross = simulate(1.0, intrinsic=0.5, length=24.0)
matano_ref = matano(profile_ref, 0.7)
formula_ref = derived_diffusivity(0.7, 1.0, NI / CS)
matano_cross = matano(profile_cross, 0.5)
formula_cross = derived_diffusivity(0.5, 1.0, 0.5)
# Three percent covers mesh error and the finite exchange rate.
assert abs(matano_ref / formula_ref - 1) < 0.03
assert abs(matano_cross / formula_cross - 1) < 0.03
depth_ref = position_at(profile_ref, 0.5)
depth_high = position_at(profile_high, 0.5)
depth_coarse = position_at(profile_coarse, 0.5)
depth_sink = position_at(profile_sink, 0.5)
assert abs(depth_high / depth_ref / 10**(-0.125) - 1) < 0.02
assert abs(depth_coarse / depth_ref - 1) < 0.03

# ---------- Part 3: example and neglected effects ----------
pressures = np.array([10.0, 100.0, 1000.0])
diffusivities = np.array([derived_diffusivity(1.0, P / P_REF, NI / CS)
                          for P in pressures]) * 1e-8
p_ref = hole_density(CS, NI)


def charged_holes(acceptors, ratio):
    def imbalance(p):
        scale = ratio**(-0.25) * (p / p_ref)**2
        return (p - NI**2 / p + 2 * GA_I * scale
                + CI_REF * acceptors / CS * scale - acceptors)
    return brentq(imbalance, NI / 10, 2 * acceptors + 2 * NI,
                  xtol=1.0, rtol=1e-14)


def charged_diffusivity(ratio):
    p = charged_holes(CS, ratio)
    step = 1e-3
    slope = np.log(charged_holes(CS * np.exp(step), ratio)
                   / charged_holes(CS * np.exp(-step), ratio)) / (2 * step)
    return DI * CI_REF / CS * ratio**(-0.25) * (p / p_ref)**2 * (1 + slope)


charged_exp = np.log(charged_diffusivity(10.0)
                     / charged_diffusivity(0.1)) / np.log(100.0)
assert abs(charged_exp + 0.25) < 0.001

AS2_CONSTANT = 0.05          # Torr, P(As2)^2/P(As4), rough model value


def total_arsenic(p4):
    return p4 + np.sqrt(AS2_CONSTANT * p4)


total_exp = (np.log(diffusivities[2] / diffusivities[0])
             / np.log(total_arsenic(1000.0) / total_arsenic(10.0)))

HOLE_MASS = 0.5              # free-electron masses, rough model value
NV = 2 * (2 * np.pi * HOLE_MASS * const.m_e * const.k * TEMP
          / const.h**2)**1.5 * 1e-6


def fermi_density(eta):
    # The substitution energy = y^2 removes the square-root endpoint.
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y**2 / (np.exp(y**2 - eta) + 1), 0, 8)[0]


def reduced_level(density):
    return brentq(lambda eta: fermi_density(eta) - density / NV, -12, 5)


activity_ratio = np.exp(reduced_level(p_ref)) * NV / p_ref
degenerate_factor = 1 + (reduced_level(CS * 1.01)
                         - reduced_level(CS / 1.01)) / (2 * np.log(1.01))

PERMITTIVITY = 13.0          # relative, rough model value
bjerrum = const.e**2 / (4 * np.pi * const.epsilon_0 * PERMITTIVITY
                        * const.k * TEMP)
screening = 1 / np.sqrt(4 * np.pi * bjerrum * 2 * CS * 1e6)
# Charge one ion from zero to one in the potential of its screening cloud.
log_gamma = -bjerrum / screening * dblquad(
    lambda r, charge: charge * np.exp(-r), 0, 1, 0, 40)[0]
assert abs(log_gamma + bjerrum / (2 * screening)) < 1e-7
coulomb_gamma = np.exp(log_gamma)

ACTIVATION = 2.0             # eV, rough model value
thermal_factor = np.exp(ACTIVATION * const.e / const.k
                        * (1 / TEMP - 1 / (TEMP + 10)))

print("FREE-ENERGY TEST (dimensionless model)")
print(f"Exponent, neutral Ga interstitial: {exp_gai:.5f}")
print(f"Exponent, Ga interstitial 2+: {exp_gai2:.5f}")
print(f"Exponent, Ga vacancy: {exp_vac:.5f}")
print(f"Exponent, D at fixed Cs: {exp_diff:.5f}")
print(f"Exponent, Cs at fixed Zn vapour: {exp_zns_gas:.5f}")
print(f"Exponent, D at fixed Zn vapour: {exp_diff_gas:.5f}")
print("EXAMPLE INPUTS (rough model values)")
print(f"Temperature: {TEMP:.0f} K; time: {TIME:.0f} s")
print(f"Cs: {CS:.2e} cm^-3; n_i: {NI:.2e} cm^-3")
print(f"C_i at {P_REF:.0f} Torr As4: {CI_REF:.2e} cm^-3")
print(f"D_i: {DI:.2e} cm^2/s")
print(f"Exchange rate in simulation: {EXCHANGE_RATE:.1e} s^-1")
print("EXAMPLE RESULTS")
print(f"Hole concentration: {p_ref:.5e} cm^-3")
print(f"Factor 1+Cs/(p+n): {1 + CS / (p_ref + NI**2 / p_ref):.5f}")
for pressure, diffusivity in zip(pressures, diffusivities):
    print(f"D at {pressure:.0f} Torr As4: {diffusivity:.4e} cm^2/s")
print(f"D ratio, 1000/100 Torr: {diffusivities[2] / diffusivities[1]:.4f}")
print(f"sqrt(D*time), 100 Torr: {np.sqrt(diffusivities[1]*TIME)*1e4:.3f} um")
print(f"Half-Cs depth, 100 Torr: {depth_ref:.3f} um")
print(f"Half-Cs depth, 1000 Torr: {depth_high:.3f} um")
print(f"Depth ratio: {depth_high / depth_ref:.4f}")
print(f"Inverse-eighth-root prediction: {10**(-0.125):.4f}")
print(f"Mesh shift, 60 to 120 cells: {depth_ref - depth_coarse:.4f} um")
print("PROFILE TEST")
print(f"D from profile at 0.7 Cs: {matano_ref * 1e-8:.4e} cm^2/s")
print(f"D from formula at 0.7 Cs: {formula_ref * 1e-8:.4e} cm^2/s")
print(f"Crossover test, n_i/Cs=0.5, profile: {matano_cross*1e-8:.4e} cm^2/s")
print(f"Crossover test, formula: {formula_cross * 1e-8:.4e} cm^2/s")
print("NEGLECTED EFFECTS (rough model inputs)")
print(f"Ga interstitial 2+: {GA_I:.1e} cm^-3; D: {D_GA_I:.1e} cm^2/s")
print(f"Exponent with charged defects: {charged_exp:.6f}")
print(f"As2 constant P2^2/P4: {AS2_CONSTANT:.3f} Torr")
print(f"As2 at 100 Torr As4: {np.sqrt(AS2_CONSTANT * 100):.3f} Torr")
print(f"Exponent against total As pressure: {total_exp:.5f}")
print(f"Hole mass: {HOLE_MASS:.2f} m_e; valence density: {NV:.3e} cm^-3")
print(f"Degeneracy, hole activity/density: {activity_ratio:.4f}")
print(f"Degenerate factor replacing 2: {degenerate_factor:.4f}")
print(f"Relative permittivity: {PERMITTIVITY:.1f}")
print(f"Coulomb length: {bjerrum*1e9:.3f} nm; screening: {screening*1e9:.3f} nm")
print(f"Coulomb activity coefficient: {coulomb_gamma:.3f}")
print(f"Coulomb factor on C_i (gamma^2): {coulomb_gamma**2:.3f}")
print(f"Sink strength: {SINK_STRENGTH:.1e} cm^-2")
print(f"Half-Cs depth change, local sinks, no Ga interstitial transport: {100*(depth_sink/depth_ref-1):.2f} %")
print(f"Activation energy: {ACTIVATION:.1f} eV")
print(f"D factor for a 10 K rise: {thermal_factor:.4f}")
print("verified")
```

Output:

```
FREE-ENERGY TEST (dimensionless model)
Exponent, neutral Ga interstitial: -0.25000
Exponent, Ga interstitial 2+: -0.24988
Exponent, Ga vacancy: 0.25000
Exponent, D at fixed Cs: -0.24991
Exponent, Cs at fixed Zn vapour: 0.12519
Exponent, D at fixed Zn vapour: 0.00001
EXAMPLE INPUTS (rough model values)
Temperature: 1000 K; time: 3600 s
Cs: 1.00e+19 cm^-3; n_i: 1.00e+17 cm^-3
C_i at 100 Torr As4: 1.00e+14 cm^-3
D_i: 1.00e-05 cm^2/s
Exchange rate in simulation: 1.0e+05 s^-1
EXAMPLE RESULTS
Hole concentration: 1.00010e+19 cm^-3
Factor 1+Cs/(p+n): 1.99980
D at 10 Torr As4: 3.5562e-10 cm^2/s
D at 100 Torr As4: 1.9998e-10 cm^2/s
D at 1000 Torr As4: 1.1246e-10 cm^2/s
D ratio, 1000/100 Torr: 0.5623
sqrt(D*time), 100 Torr: 8.485 um
Half-Cs depth, 100 Torr: 7.205 um
Half-Cs depth, 1000 Torr: 5.393 um
Depth ratio: 0.7484
Inverse-eighth-root prediction: 0.7499
Mesh shift, 60 to 120 cells: -0.0025 um
PROFILE TEST
D from profile at 0.7 Cs: 9.6914e-11 cm^2/s
D from formula at 0.7 Cs: 9.8000e-11 cm^2/s
Crossover test, n_i/Cs=0.5, profile: 6.4902e-11 cm^2/s
Crossover test, formula: 6.5006e-11 cm^2/s
NEGLECTED EFFECTS (rough model inputs)
Ga interstitial 2+: 1.0e+15 cm^-3; D: 1.0e-06 cm^2/s
Exponent with charged defects: -0.249860
As2 constant P2^2/P4: 0.050 Torr
As2 at 100 Torr As4: 2.236 Torr
Exponent against total As pressure: -0.25337
Hole mass: 0.50 m_e; valence density: 5.399e+19 cm^-3
Degeneracy, hole activity/density: 1.0675
Degenerate factor replacing 2: 2.0651
Relative permittivity: 13.0
Coulomb length: 1.285 nm; screening: 1.759 nm
Coulomb activity coefficient: 0.694
Coulomb factor on C_i (gamma^2): 0.482
Sink strength: 1.0e+08 cm^-2
Half-Cs depth change, local sinks, no Ga interstitial transport: -3.84 %
Activation energy: 2.0 eV
D factor for a 10 K rise: 1.2583
verified
```
